# Out-of-plane permittivity of a (101) rutile titania film

## The problem

A memory capacitor has a 10 nm film of rutile titania between two flat metal plates, with 0.50 V across it. Rutile is tetragonal: two crystal axes have length $a=4.594$ Å, the third has length $c=2.959$ Å, and all three are perpendicular. The relative permittivity is $\varepsilon_a=86$ for a field perpendicular to the $c$ axis and $\varepsilon_c=170$ for a field along it. The film is a single crystal whose (101) planes lie parallel to the plates.

1. What permittivity determines the capacitance?
2. What are the capacitance per area, the charge per area and the equivalent oxide thickness?
3. What changes if the film is cut into a tall, narrow pillar?

Take the response as linear, the principal values as those of the bulk crystal at room temperature, and the plates as ideal conductors, much wider than the film is thick.

## First estimate by scaling

The field lies neither along $c$ nor perpendicular to it, so the answer should fall between 86 and 170. The (101) plane cuts one $a$ axis at distance $a$ and the $c$ axis at distance $c$. If these lengths are treated as equal, the film normal makes 45° with both axes, and the two principal values carry equal weight:

$$\varepsilon_{\rm est}=\frac{86+170}{2}=128 .$$

The sign of the error can be foreseen. A plane that cuts the $c$ axis closer to the origin than the $a$ axis has its normal tilted towards $c$. Since $c<a$ here, the larger principal value gains weight, and the true result must exceed 128.

With capacitance per area scaling as $\varepsilon_0\varepsilon/t$, where $t$ is the film thickness, this estimate gives about 11.3 µF/cm².

## Exact solution within the model

**The film normal.** Use Cartesian axes along the crystal axes, with $z$ along $c$. The plane is parallel to the second $a$ axis, so it contains the vectors

$$\mathbf u=(-a,0,c),\qquad \mathbf v=(0,a,0).$$

The first joins the two intercepts. A vector $(n_x,n_y,n_z)$ perpendicular to $\mathbf v$ has $n_y=0$. Perpendicularity to $\mathbf u$ requires $-an_x+cn_z=0$, hence $n_x/n_z=c/a$. The unit normal is

$$\mathbf n=\frac{(c,0,a)}{\sqrt{a^2+c^2}} .$$

Let $\theta$ be its angle to the $c$ axis. Then $\cos\theta=n_z$ and $\sin\theta=n_x$, so

$$\cos^2\theta=\frac{a^2}{a^2+c^2}=\frac{21.105}{21.105+8.756}=0.7068,$$

$$\sin^2\theta=0.2932,\qquad \theta=32.79^\circ .$$

The crystal direction [101] is the vector $(a,0,c)$. It differs from the normal because $a\neq c$.

**The field.** Each plate is an equipotential, so the electric field has no component along its surface. Tangential $\mathbf E$ is continuous across the interface and therefore vanishes in the film next to the plate. Away from the side edges, the uniform field $\mathbf E=E\mathbf n$ with $E=V/t$ meets this condition and gives the required voltage. It has no curl, and the resulting uniform $\mathbf D$ has no divergence. It is therefore the interior solution.

**The charge.** The displacement is $\mathbf D=\varepsilon_0\boldsymbol\varepsilon\mathbf E$, with $\boldsymbol\varepsilon$ diagonal in the crystal axes:

$$\mathbf D=\varepsilon_0E(\varepsilon_a\sin\theta,\;0,\;\varepsilon_c\cos\theta).$$

Choose $\mathbf n$ to point from the positive plate into the film. Gauss's law then equates the free charge per area on that plate to $D_n=\mathbf n\cdot\mathbf D$:

$$D_n=\varepsilon_0E(\varepsilon_a\sin^2\theta+\varepsilon_c\cos^2\theta).$$

The out-of-plane permittivity, defined by $D_n=\varepsilon_0\varepsilon_nE$, is

$$\boxed{\varepsilon_n=\varepsilon_a\sin^2\theta+\varepsilon_c\cos^2\theta
=\frac{\varepsilon_ac^2+\varepsilon_ca^2}{a^2+c^2}}$$

The numbers give

$$\varepsilon_n=25.22+120.15=145.37\approx145 .$$

**The capacitor.** The capacitance per area is

$$\frac{C}{A}=\frac{\varepsilon_0\varepsilon_n}{t}=12.87\ \mu\mathrm{F/cm^2}.$$

Multiplication by 0.50 V gives a charge of 6.44 µC/cm². The equivalent oxide thickness $t_{\rm eq}$ is that of a silicon dioxide film, with permittivity 3.9, having the same capacitance per area. Equating $3.9/t_{\rm eq}$ to $\varepsilon_n/t$ gives

$$t_{\rm eq}=\frac{3.9\times10\ \mathrm{nm}}{145.37}=0.268\ \mathrm{nm}.$$

## The narrow pillar

In the wide film, $\mathbf D$ is not parallel to $\mathbf E$. Take the in-plane unit vector $\mathbf s=(-\cos\theta,0,\sin\theta)$. The tensor components in the film's own axes are

$$\varepsilon_{ss}=\varepsilon_a\cos^2\theta+\varepsilon_c\sin^2\theta=110.63,$$

$$\varepsilon_{sn}=(\varepsilon_c-\varepsilon_a)\sin\theta\cos\theta .$$

The in-plane displacement is $\varepsilon_{sn}/\varepsilon_n=0.263$ of the normal one. In a wide film it adds no charge to the plates.

Now make the film narrow along $\mathbf s$ and much taller than it is wide. If flux through the side walls is neglected, $D_s=0$ in the interior. A transverse field must then appear:

$$0=\varepsilon_{ss}E_s+\varepsilon_{sn}E_n
\quad\Rightarrow\quad E_s=-\frac{\varepsilon_{sn}}{\varepsilon_{ss}}E_n .$$

Insert this into $D_n=\varepsilon_0(\varepsilon_{sn}E_s+\varepsilon_nE_n)$:

$$\varepsilon_{\rm pillar}=\varepsilon_n-\frac{\varepsilon_{sn}^2}{\varepsilon_{ss}}
=\frac{\varepsilon_n\varepsilon_{ss}-\varepsilon_{sn}^2}{\varepsilon_{ss}} .$$

The numerator is the determinant of the tensor in the plane of $\mathbf s$ and $\mathbf n$. Rotation leaves it unchanged, so it equals $\varepsilon_a\varepsilon_c$:

$$\varepsilon_{\rm pillar}=\frac{\varepsilon_a\varepsilon_c}{\varepsilon_{ss}}
=\frac{86\times170}{110.63}=132.15 .$$

Dividing numerator and denominator by $\varepsilon_a\varepsilon_c$ turns this into a reciprocal average:

$$\frac1{\varepsilon_{\rm pillar}}=\frac{\sin^2\theta}{\varepsilon_a}+\frac{\cos^2\theta}{\varepsilon_c}.$$

Thus the two averages answer different questions: $\mathbf E$ is along the normal in a wide film, $\mathbf D$ in a tall pillar. The value 132.15 holds only with no flux through the side walls. A surrounding dielectric raises the interior value of a tall square pillar, to about 133 for a permittivity of 3.9 and about 135 for 25.

Both limits were tested by solving $\nabla\cdot(\boldsymbol\varepsilon\nabla\phi)=0$ for the potential $\phi$ with finite elements and no flux through the side walls. The capacitance gained when a plate widens from five to seven film thicknesses gives 145.37. The inverse capacitance gained when a pillar grows from five to seven widths in height gives 132.15. These differences cancel the end contributions. For a plate ten thicknesses wide, or 100 nm here, the mean permittivity is 144.7, so side walls matter little at that width. Fringing outside the film is left out.

## Comparison of the estimate with the solution

The estimate of 128 is 12% below the solution, relative to the latter. To see why, write $r=c/a$ and separate the mean of the principal values:

$$\varepsilon_n=\frac{\varepsilon_c+\varepsilon_ar^2}{1+r^2}
=\frac{\varepsilon_a+\varepsilon_c}{2}
+\frac{\varepsilon_c-\varepsilon_a}{2}\,\frac{1-r^2}{1+r^2}.$$

The second form follows from $\cos^2\theta=(1+\cos2\theta)/2$ and $\sin^2\theta=(1-\cos2\theta)/2$, with $\cos2\theta=(1-r^2)/(1+r^2)$. For $r=1$ the correction vanishes and the estimate is recovered. For $r\to0$ the normal turns towards $c$ and $\varepsilon_n\to\varepsilon_c$; for $r\to\infty$, $\varepsilon_n\to\varepsilon_a$.

Here $r^2=8.756/21.105=0.415$, which is far from 1. Near $r=1$ the last fraction is approximately $(1-r^2)/2$, which gives $128+42\times0.293=140.3$. This first correction removes most of the discrepancy; the full fraction supplies the rest.

Using [101] as the normal would exchange the two weights and give 110.63. That lies below 128, contrary to the sign argument, which therefore exposes the error.

## What a real capacitor changes

Rutile titania on ruthenium dioxide electrodes is a real candidate for memory capacitors, and a thickness near 10 nm with a voltage near 0.5 V is roughly typical. The value 145 describes an ideal film, however, and real electrodes are not ideal. If the field in each electrode decays over a length $\lambda$, its integral adds a voltage drop $D_n\lambda/(\varepsilon_0\varepsilon_b)$, where $\varepsilon_b$ is the electrode's background permittivity. The apparent permittivity obeys

$$\frac{t}{\varepsilon_{\rm app}}=\frac{t}{\varepsilon_n}+\frac{2\lambda}{\varepsilon_b}.$$

Rough values $\lambda=0.05$ nm and $\varepsilon_b=4$ lower it from 145 to about 107. In this estimate, broken electrode ideality costs more than the whole error of the 45° estimate.

Other effects are sized separately below, each starting from the ideal film. Their inputs are rough, and the results should not simply be added.

- **Temperature.** A slope of −0.10% per kelvin from 300 K gives about 137 at a working temperature of 358 K.
- **Field.** Let $E=D/(\varepsilon_0\varepsilon_n)+\beta D^3$, with a titanate-like $\beta=8\times10^9$ V m⁵/C³. The small-signal permittivity is $1/(\varepsilon_0\,dE/dD)$, with $dE/dD=1/(\varepsilon_0\varepsilon_n)+3\beta D^2$. It is about 130 at the working field of 0.50 MV/cm, while the stored charge follows $D/(\varepsilon_0E)\approx140$. This $\beta$ is not a rutile value; one ten times smaller gives a small-signal value of 143.5.
- **Stress.** An energy density $D^2/(2\varepsilon_0\varepsilon_n)-Q\sigma D^2$ has second derivative $1/(\varepsilon_0\varepsilon_n)-2Q\sigma$. For electrostriction $Q=0.02$ m⁴/C² and a single uniaxial stress $\sigma=2.5$ GPa, from 1% strain at a modulus of 250 GPa, the inverse permittivity shifts by about 13%, which takes the permittivity to about 129 or 167. A biaxially strained film carries two stress components, each with its own coefficient, so this is only an order of magnitude. Rutile's modulus also depends on direction, from roughly 150 GPa along [010] to roughly 380 GPa along $c$, and a (101) film coherent with ruthenium dioxide ($a\approx4.49$ Å, $c\approx3.11$ Å) would be compressed by about 2% along [010], with in-plane stresses of roughly 3 to 5 GPa. The same $Q$ on both components would then shift the inverse permittivity by nearly 40%. The direction of the shift depends on the stress state.
- **Tilt.** Turning the normal by 5° towards $c$ gives about 152; turning it away gives about 138.

Leakage is a separate limit on use. An electron at distance $x$ from the electrode has its barrier $\Phi$ lowered by $eEx+e^2/(16\pi\varepsilon_0\varepsilon_{\rm opt}x)$, the applied and image-force terms. The barrier top is where this sum is smallest. Setting its derivative to zero makes the two terms equal, and their sum is

$$\Delta=\sqrt{\frac{e^3E}{4\pi\varepsilon_0\varepsilon_{\rm opt}}}.$$

With optical permittivity $\varepsilon_{\rm opt}=7$, this is 0.101 eV. Integrating the outward flux of a free-electron thermal tail over the transverse and normal energies gives

$$J=\frac{em_ek_B^2T^2}{2\pi^2\hbar^3}\,e^{-(\Phi-\Delta)/k_BT}.$$

For a rough barrier of 1.00 eV at the working temperature of 358 K, which is used for all thermal currents below, $J=3.5\times10^{-6}$ A/cm², about 35 times a rough memory limit of $10^{-7}$ A/cm². A barrier of 1.11 eV would meet that limit in this model. At 300 K the same formula gives $8.7\times10^{-9}$ A/cm², already below the limit. The formula assumes ideal electrodes and free-mass electrons that cross the barrier top without scattering. With the screening values above, the film field falls to 0.37 MV/cm, while the 0.067 V dropped inside the cathode lowers a barrier defined at zero charge, and $J$ becomes about $1.9\times10^{-5}$ A/cm². A mass of $0.3m_e$ in the prefactor gives $1.05\times10^{-6}$ A/cm². If diffusion also limits transport over the barrier top, the thermionic current for a given mass $m$ is multiplied by $v_D/(v_R+v_D)$. Here $v_R=\sqrt{k_BT/2\pi m}$ and $v_D=(\mu k_BT/e)\big/\int_0^t e^{[U(x)-U_{\max}]/k_BT}dx$, with $U$ the rounded barrier and $\mu$ the mobility. For mobilities of 10, 1 and 0.1 cm²/(V s) and ideal electrodes, the current is about 14, 2 and 0.2 times the limit with the free mass, and about 3, 0.4 and 0.04 times with $0.3m_e$. These figures keep the optical image force, which suits only a fast crossing. For mobilities of 1 and 0.1 cm²/(V s) the diffusion time across the barrier top is roughly 0.8 and 8 ps, longer than optical-phonon periods of about 0.04 to 0.2 ps, so the lattice screens the image as well. The static image permittivity of this cut, $\sqrt{\varepsilon_a^2\varepsilon_c/\varepsilon_n}=93$, gives $\Delta=0.028$ eV and lowers these two cases to about 0.3 and 0.03 times the limit with the free mass, and about 0.05 and 0.006 times with $0.3m_e$. Such mobilities also imply a mean free path below 0.1 nm, where a band mass has little meaning. The current is therefore far less certain than the permittivity.

Direct tunnelling through the trapezoidal barrier carries the semiclassical factor $e^{-S}$, where

$$S=\frac{2}{\hbar}\int_0^t\sqrt{2m(\Phi-eEx)}\,dx .$$

A light mass $m=0.3m_e$ gives $S=48.4$. Even with a generous supply current of $10^{12}$ A/cm², the estimate is about $10^{-9}$ A/cm², below the thermionic current; thermally assisted tunnelling and image-force rounding are left out. The working field is a quarter of a rough breakdown field of 2 MV/cm. For these inputs, direct tunnelling from near the Fermi level is thus negligible beside the thermally activated current. Tunnelling just below the rounded barrier top is not: for a tunnelling mass of $0.3m_e$, scattering-free transport and the semiclassical transmission $1/(1+e^{S})$, it carries about 70% of a total some 2.6 times the thermionic value. With $0.3m_e$ also in the prefactor, the total is near $2.7\times10^{-6}$ A/cm² and the barrier needed rises from 1.07 to 1.10 eV; with the free-mass prefactor, it is near $9\times10^{-6}$ A/cm² and the barrier rises from 1.11 to 1.14 eV. Quantum reflection at the electrode is left out and can remove much of this gain: for a free-mass electrode with a Fermi energy of 2 to 8 eV, the one-dimensional Schrödinger equation lowers the factor 2.6 to between about 1.9 and 1.1. Conduction through traps and other defects is also left out.

## Calculated quantities

```
eps_a, eps_c = 86, 170 (relative)
a, c = 4.594, 2.959 angstrom
a^2, c^2 = 21.105, 8.756 angstrom^2
cos^2 theta, sin^2 theta = 0.7068, 0.2932
angle of normal to c axis = 32.79 degree
a and c contributions = 25.22, 120.15
out-of-plane permittivity = 145.37 (relative)
finite-element wide-film value = 145.37 (relative)
in-plane D / normal D, magnitude = 0.263
wrong normal [101] gives = 110.63 (relative)
reciprocal average, pillar = 132.15 (relative)
finite-element pillar value = 132.15 (relative)
film thickness = 10.0 nm
voltage = 0.50 V
temperature = 358.15 K
field = 0.50 MV/cm
capacitance per area = 12.87 uF/cm2
charge per area = 6.44 uC/cm2
oxide reference permittivity = 3.9 (relative)
equivalent oxide thickness = 0.268 nm
rough screening length = 0.05 nm per electrode
rough electrode background permittivity = 4.0
apparent permittivity with screening = 106.6
rough electrostriction = 0.02 m4/C2
rough modulus = 250 GPa
assumed residual strain = 1.0 percent
stress change of 1/eps, size = 13 percent
rough temperature slope = -0.10 percent/K
slope reference temperature = 300 K
permittivity at working temperature = 136.9
rough nonlinear beta = 8.0e+09 V m5/C3
small-signal permittivity at field = 130.0
assumed tilt = 5.0 degree
permittivity, normal nearer c = 151.7
permittivity, normal farther from c = 138.5
mean permittivity, width 10 t = 144.7
rough electron barrier = 1.00 eV
rough optical permittivity = 7.0
image-force lowering = 0.101 eV
thermionic leakage = 3.5e-06 A/cm2
rough DRAM leakage limit = 1.0e-07 A/cm2
barrier needed for limit = 1.11 eV
light tunnelling mass = 0.3 electron masses
WKB exponent = 48.4
generous supply current = 1.0e+12 A/cm2
direct-tunnelling estimate = 9.8e-10 A/cm2
rough breakdown field = 2.0 MV/cm
working field / breakdown field = 0.25
```
